# Pyramidalisation of AH₃: which gap enters the pseudo-Jahn–Teller formula

The Hartree–Fock orbital gap of a radical differs from its excitation energy by an electron-repulsion term. The attempt (W1)–(W4) below omits this difference and is **wrong**.

## Comments on the model

**On the coordinate.** The nuclei are clamped. The umbrella coordinate $Q$ is the signed distance of atom A from the plane of the three hydrogen atoms. It vanishes in the planar $D_{3h}$ form and transforms as $a_2''$.

**On the electrons.** Two real orthonormal orbitals, $a$ of symmetry $a_2''$ and $b$ of symmetry $a_1'$, are taken independent of $Q$. They hold $n=0$, 1 or 2 active electrons (cation, radical, anion). The other electrons form a frozen core, whose energy, with the nuclear repulsion, is represented by $K_0Q^2/2$. The one-electron Hamiltonian, core field included, is kept to first order in $Q$:

$$h=\begin{pmatrix}0&fQ\\ fQ&d\end{pmatrix}.\tag{1}$$

Reflection in the molecular plane reverses $Q$ and $a$ and preserves $b$, so it forbids linear diagonal terms and allows the coupling $fQ$. The level of $a$ is the energy zero. The constants $K_0$, $f$ and $d$ are positive and the same for every $n$.

**On the repulsion.** In chemists' notation the integrals are $J_{aa}=(aa|aa)$, $J_{bb}=(bb|bb)$, $J=(aa|bb)$ and $X=(ab|ab)$. The same reflection makes $(aa|ab)$ and $(bb|ab)$ vanish. "Constant interaction" means the model choice $J_{aa}=J_{bb}=J=U$, $X=0$, for which the repulsion energy is $Un(n-1)/2$.

**On the numbers.** Two constant-interaction models stand for CH₃ and SiH₃. All their parameters are assumed, so the numerical results belong to the models and not to the molecules.

| Model | $K_0$ (eV/Å²) | $f$ (eV/Å) | $d$ (eV) | $U$ (eV) |
|---|---|---|---|---|
| CH₃ | 20 | 6 | 6 | 5 |
| SiH₃ | 10 | 6 | 5 | 4 |

## The wrong attempt

**(W1)** The radical has a ground state ${}^2A_2''$, with the electron in $a$, and an excited state ${}^2A_1'$, with the electron in $b$. The distortion couples them by $fQ$.

**(W2)** The excitation energy is the Hartree–Fock gap $g=\varepsilon_b-\varepsilon_a$ of the planar radical, taken for the spin of the unpaired electron. It is 11.0 eV in the CH₃ model and 9.0 eV in the SiH₃ model.

**(W3)** The lower root of the two-state problem and its curvature at $Q=0$ are

$$E_{\rm w}=\tfrac12K_0Q^2+\frac g2-\sqrt{\frac{g^2}{4}+f^2Q^2},\qquad K_{\rm w}=K_0-\frac{2f^2}{g}.$$

**(W4)** The curvatures are 13.5 eV/Å² for CH₃ and 2 eV/Å² for SiH₃, both positive. The square root is at most $g/2+f^2Q^2/g$, so $E_{\rm w}\ge K_{\rm w}Q^2/2$. **Wrong conclusion: both model radicals are planar.**

## The symptom

**Beside (W3).** If $E_{\rm w}$ is the lowest eigenvalue in the space of $a$ and $b$, the variational principle forbids any normalised combination of them to have a lower energy. For $\psi=a\cos\theta-b\sin\theta$, equation (1) gives

$$E(\theta,Q)=\tfrac12K_0Q^2+d\sin^2\theta-fQ\sin2\theta.\tag{2}$$

Take the SiH₃ model at $Q=$ 0.4 Å with $\theta=\pi/8$. The trial energy is −0.165 eV, whereas the supposed lowest eigenvalue is 0.200 eV. The trial state lies below $E_{\rm w}$, which refutes (W3). It also lies below the planar energy, zero, which refutes (W4).

## The faulty line

**Beside (W2).** At $Q=0$ the Fock matrix is diagonal by symmetry. Its element for a spin orbital $i$ with spin $\sigma_i$ is

$$\varepsilon_i=h_{ii}+\sum_{j\ \rm occupied}\left[(ii|jj)-\delta_{\sigma_i\sigma_j}(ij|ij)\right].$$

In the radical the Coulomb and exchange terms of $a$ with itself cancel, while those of $b$ with $a$ remain:

$$\varepsilon_a=0,\qquad \varepsilon_b=d+J-X.$$

Thus $\varepsilon_b$ is the energy change on *adding* a second electron of parallel spin to $b$ while $a$ stays occupied. An excitation *moves* the electron and leaves $a$ empty. The two state energies at $Q=0$ are $0$ and $d$, so

$$E({}^2A_1')-E({}^2A_2'')=d=g-(J-X).\tag{3}$$

Line (W2) is the fault: it charges the excited electron for repulsion by itself in the orbital it has left. As a result $K_{\rm w}$ depends on $J-X$, although the Hamiltonian of one active electron contains no pair term.

## The mended derivation

**On one electron.** Write (2) as

$$E=\tfrac12K_0Q^2+\frac d2-\frac d2\cos2\theta-fQ\sin2\theta.$$

Its minimum over $\theta$ is $K_0Q^2/2+d/2-S$, where

$$S=\sqrt{d^2/4+f^2Q^2},$$

and $d/2-S$ is the lower eigenvalue of (1). Each trial state is a single determinant, so the minimised Hartree–Fock *total* energy of this model contains the correct gap $d$.

**On two electrons.** Take the singlet configurations $a^2$, $ab$ and $b^2$, the middle one with spatial function $[a(1)b(2)+b(1)a(2)]/\sqrt2$. After subtraction of $K_0Q^2/2+J_{aa}$ their Hamiltonian is

$$\begin{pmatrix}0&\sqrt2fQ&X\\ \sqrt2fQ&d+J+X-J_{aa}&\sqrt2fQ\\ X&\sqrt2fQ&2d+J_{bb}-J_{aa}\end{pmatrix}.$$

With constant interaction the diagonal becomes $0,d,2d$ and the corners vanish. The eigenvalues are then $d-2S$, $d$ and $d+2S$, and the triplet lies at $d$. The lowest, $d-2S$, is twice the one-electron value.

The closed-shell orbital gap is $d+2J-X-J_{aa}$. With constant interaction both radical and anion therefore have orbital gap $g=d+U$ and planar excitation energy $d$.

**On the factor $n$.** Measured from the planar form at the same $n$, the ground-state energy is

$$E_n(Q)=\tfrac12K_0Q^2+n\left[\frac d2-\sqrt{\frac{d^2}{4}+f^2Q^2}\right].\tag{4}$$

For $n=0$ and 1 this holds within the model for any repulsion integrals. For $n=2$ it rests on the further premise of constant interaction.

**On the threshold.** The curvature of (4) at $Q=0$ is $K=K_0-2nf^2/d$. The planar form is unstable when

$$\frac{2nf^2}{d}>K_0,\qquad\text{that is,}\qquad n>n_c=\frac{K_0d}{2f^2}.\tag{5}$$

**On the barrier.** The slope is $Q(K_0-nf^2/S)$, and for $n>0$ the bracket increases with $|Q|$. Under (5) there are therefore two minima, at $S=S_0=nf^2/K_0$, or

$$Q=\pm Q_0,\qquad Q_0=\frac1f\sqrt{S_0^2-\frac{d^2}{4}}.$$

The inversion barrier is $B=-E_n(Q_0)$. Substituting $n=K_0S_0/f^2$ gives

$$B=\frac{K_0}{f^2}S_0\left(S_0-\frac d2\right)-\frac{K_0}{2f^2}\left(S_0^2-\frac{d^2}{4}\right),$$

and hence

$$\boxed{B=\frac{K_0}{2f^2}\left(\frac{nf^2}{K_0}-\frac d2\right)^2=\frac{f^2}{2K_0}(n-n_c)^2.}\tag{6}$$

For $n\le n_c$ the minimum is planar and there is no barrier.

## The size of the error

**On the curvature.** Carried to general $n$, the slip replaces $d$ by $d+U$ in (4)–(6). It raises the curvature by

$$K_{\rm w}-K=\frac{2nf^2U}{d(d+U)}$$

and multiplies $n_c$ by $1+U/d$. A pyramidal species is therefore declared planar when $n_c<n\le n_c(1+U/d)$. The threshold moves from 1.67 to 3.06 in the CH₃ model and from 0.694 to 1.25 in the SiH₃ model.

In the table the subscript w marks the wrong values.

| Model | $n$ | $K_{\rm w}$ (eV/Å²) | $K$ (eV/Å²) | $B_{\rm w}$ (eV) | $B$ (eV) | $Q_0$ (Å) |
|---|---|---|---|---|---|---|
| CH₃ | 1 | 13.5 | 8 | 0 | 0 | 0 |
| CH₃⁻ | 2 | 6.91 | −4 | 0 | 0.100 | 0.332 |
| SiH₃ | 1 | 2 | −4.40 | 0 | 0.168 | 0.432 |
| SiH₃⁻ | 2 | −6 | −18.8 | 1.01 | 3.07 | 1.13 |

**On the anions.** The slip misses the pyramidalisation that the second electron causes in the CH₃ model. In the SiH₃ model it finds the pyramidal anion, but with a fraction 0.330 of the barrier.

**On the radicals.** The CH₃ model is planar in both treatments, but at equal mass the slip raises its harmonic umbrella frequency by the factor $\sqrt{K_{\rm w}/K}=$ 1.30. In the SiH₃ model the curvature error of 6.40 eV/Å² reverses the sign of $K$ and removes the whole barrier of 0.168 eV. With the state excitation energy in place of the orbital gap, the CH₃ model radical is planar and the SiH₃ model radical is pyramidal.